# Tougaard background of Si 2p: the factor I lost at the surface

## Model and conventions

I want the primary Si 2p spectrum of a surface-enriched silicon profile in a model silicon oxide host. The emitter density falls with depth $z$ as $e^{-z/L}$. The emission angle $\theta$ is measured from the surface normal.

My premises are straight paths $s=z/\cos\theta$, independent energy losses inside the solid, no losses outside it, and one inelastic mean free path $\lambda$ and one loss kernel $K$ at all depths and energies used.

With $T=E'-E$ the energy loss, $w(T)=\lambda K(T)$ has unit area. I write

$$(w*g)(E)=\int_E^\infty w(E'-E)\,g(E')\,dE'.$$

The three-parameter kernel with a gap is

$$w(T)=\frac{BT}{(C-T^2)^2+DT^2}\quad(T>T_0),\qquad w(T)=0\quad(T<T_0).$$

I assume $C=$ 550 eV², $D=$ 280 eV² and $T_0=$ 9 eV for the host, with $\lambda=$ 3 nm and $L=$ 1 nm also assumed. The angle is $\theta=$ 60°.

For $D<4C$, the substitution $u=T^2$ gives the area. With $a=C-D/2$ and $q=\sqrt{D(C-D/4)}$,

$$\int_{T_0}^{\infty}w\,dT=\frac{B}{2q}\left[\frac{\pi}{2}-\arctan\frac{T_0^2-a}{q}\right]=1,$$

which fixes $B=$ 318 eV². As a check on the form, $D=4C$ and $T_0=0$ turn the denominator into $(C+T^2)^2$. The area is then $B/(2C)$.

The fraction of single losses between $T_0$ and $2T_0$ is

$$P=\frac{\arctan\frac{4T_0^2-a}{q}-\arctan\frac{T_0^2-a}{q}}{\frac{\pi}{2}-\arctan\frac{T_0^2-a}{q}},$$

here 0.218.

My test spectrum is synthetic. The 2p doublet is replaced by one sharp line with $N_0=$ 10000 counts. The partial intensities of the profile above put another $S=$ 870.4 counts between losses $T_0$ and $2T_0$.

## First attempt (wrong)

**This attempt is wrong; I keep it to locate the slip.**

Poisson statistics give the partial intensity of electrons with $n$ losses:

$$C_n=\int_0^\infty Q(s)\,\frac{(s/\lambda)^n}{n!}\,e^{-s/\lambda}\,ds.$$

I take the path-length distribution $Q(s)$ as constant. The integral is then the same for every $n$, so $C_n=C_0$, and the background formula becomes

$$F_1=j-w*j.$$

In the window up to $2T_0$, the line alone feeds the background $w*j$: the loss part of $j$ starts at $T_0$, so its convolution with $w$ starts at $2T_0$. I therefore subtract $N_0P=$ 2176 counts and get

$$N_1=N_0+S-N_0P.$$

My wrong answer is 8694 counts of primary intensity.

## The symptom

Between $T_0$ and $2T_0$ I subtracted more counts than the spectrum contains there. The recovered $F_1$ is negative, although a primary spectrum is a nonnegative intensity.

The line itself gives no warning. For $T<T_0$ the kernel vanishes, so the sharp line keeps its 10000 counts whatever factor stands before the background. The gap hides the slip until the integration window extends past $T_0$.

## The faulty line

The fault is "I take $Q(s)$ as constant". That describes emitters spread uniformly from the surface to unlimited depth. My emitters thin out with depth, and $z=s\cos\theta$ gives

$$Q(s)=Q_0\,e^{-s\cos\theta/L}.$$

Long paths are rarer than in the uniform solid, so multiple losses are weaker relative to $C_0$.

## Mended derivation

With the correct $Q(s)$,

$$C_n=\frac{Q_0}{n!\,\lambda^n}\int_0^\infty s^n e^{-s(1/\lambda+\cos\theta/L)}\,ds=\frac{Q_0\lambda}{(1+\lambda\cos\theta/L)^{n+1}}.$$

Hence

$$C_n=C_0k^n,\qquad k=\frac{L}{L+\lambda\cos\theta}.$$

The limit $L\to\infty$ restores $k=1$. For my profile $k=$ 0.400.

Let $f$ be the source spectrum, $F=C_0f$ the part that leaves without loss, and $w_n$ the $n$-fold convolution of $w$, with $w_0=\delta$. Then

$$j=\sum_{n=0}^{\infty}k^n\,w_n*F.$$

Convolving once more with $w$ and multiplying by $k$ shifts the series by one term:

$$k\,w*j=\sum_{n=1}^{\infty}k^n\,w_n*F.$$

The difference leaves the term $n=0$:

$$\boxed{F(E)=j(E)-k\int_E^\infty\lambda K(E'-E)\,j(E')\,dE'}$$

The gap makes $w_n$ vanish for $T<nT_0$, so at any finite loss the sums have finitely many terms and the subtraction is legitimate.

In my window the background is now $kN_0P$. This equals $S$, because single losses alone reach losses below $2T_0$. The recovered primary intensity is $N_0+S-kN_0P=N_0$, the 10000 counts I put in.

## Size of the error

The relative error of the first attempt, integrated to a loss of $2T_0$, is

$$\frac{N_1-N_0}{N_0}=-(1-k)P.$$

For this model oxide it is −13.1 %. The subtracted background is too large by the factor $1/k=$ 2.50.

The negative residue also carries information. Wherever $F=0$, the mended formula says $j=k\,w*j$, so

$$\frac{F_1}{j}=1-\frac{1}{k}=-\frac{\lambda\cos\theta}{L}.$$

The ratio is constant across the loss region, here −1.50. With $\lambda$ and $\theta$ known, the failed subtraction returns the decay length $L$.

## The same slip for a buried layer

Now I put the emitters in a thin sheet at depth $z_b$ in the same host. There is one path length, and

$$\frac{C_n}{C_0}=\frac{c^n}{n!},\qquad c=\frac{z_b}{\lambda\cos\theta}.$$

Since $C_2/C_0=c^2/2$ differs from $(C_1/C_0)^2=c^2$, no single $k$ describes this layer, and the boxed formula does not apply to it. Up to $2T_0$ I need just $C_1$. With $N_0$ again the counts in the line, using $k=1$ gives the relative error

$$\frac{N_1-N_0}{N_0}=(c-1)P.$$

For an assumed depth $z_b=$ 3 nm, $c=$ 2.00 and the error is +21.8 %. The sign has reversed: the homogeneous formula subtracts too much for my surface profile and too little for this buried sheet.

So I fix $Q(s)$ first, then compute $C_n$, and write down a background formula last.